# Energy variance of ions slowed by nuclear collisions for m = 1/2

**Setting.** Ions of mass $M_1$ enter a random medium of $N$ atoms per unit volume, each of mass $M_2$ and at rest. All ions start with energy $E_0$. They lose energy only in independent elastic collisions, and the cross-section for a transfer between $T$ and $T+dT$ from an ion of energy $E$ is

$$d\sigma = C\,E^{-m}\,T^{-1-m}\,dT,\qquad 0<T\le T_{\max}=\gamma E,\qquad \gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.$$

The exponent is $m=1/2$ and $C$ is a constant. The variable $x$ is the path length travelled, measured along the track. Angle brackets denote an average, at given $x$, over all ions that entered the medium, and $E_{\rm mean}=\langle E\rangle$. An ion that has stopped keeps $E=0$ and remains in the average.

## Part (a)

**Question.** Find the stopping cross-section $S=\int T\,d\sigma$ and the straggling cross-section $W=\int T^2\,d\sigma$. What distinguishes $m=1/2$ from other exponents between 0 and 1?

**Answer.** For general $m$ in this range,

$$S=CE^{-m}\int_0^{\gamma E}T^{-m}dT=\frac{C\gamma^{1-m}}{1-m}E^{1-2m},$$

$$W=CE^{-m}\int_0^{\gamma E}T^{1-m}dT=\frac{C\gamma^{2-m}}{2-m}E^{2-2m}.$$

Setting $m=1/2$ gives

$$S=2C\gamma^{1/2},\qquad W=\tfrac23C\gamma^{3/2}E,\qquad \frac{W}{S}=\frac{\gamma E}{3}=\frac{T_{\max}}{3}.$$

The exponent $1-2m$ vanishes only at $m=1/2$. There a moving ion has the same mean loss per unit path at every energy, and $W$ is linear in $E$. Both properties are needed below.

The total cross-section $\int d\sigma$ diverges at small $T$, because soft collisions are infinitely frequent in this model. The extra factors $T$ and $T^2$ make $S$ and $W$ finite. The ratio $W/S$ is the average transfer when each collision is weighted by the energy it removes. It is a third of the largest possible transfer, so violent collisions matter greatly for the spread.

## Part (b)

**Question.** Derive equations for the change of $\langle E\rangle$ and $\langle E^2\rangle$ with path length. Do not assume a narrow energy distribution.

**Answer.** First admit only transfers above a small cut-off $\tau$, so that the collision rate is finite. In a path element $dx$, an ion of energy $E$ suffers a collision in $dT$ with probability $N\,dx\,d\sigma$. A quantity $g(E)$ then changes by $g(E-T)-g(E)$. Averaging over collisions and ions gives

$$\frac{d\langle g\rangle}{dx}=N\left\langle\int_{\tau}^{\gamma E}\left[g(E-T)-g(E)\right]d\sigma\right\rangle .$$

For $g=E$ and $g=E^2$ the bracket is proportional to $T$ at small $T$. The integrand then behaves as $T^{-1/2}$, and the limit $\tau\to0$ exists.

With $g=E$ the bracket is $-T$. With $g=E^2$ it is $(E-T)^2-E^2=-2ET+T^2$. Hence

$$\frac{d\langle E\rangle}{dx}=-N\langle S\rangle,\qquad
\frac{d\langle E^2\rangle}{dx}=N\langle -2ES+W\rangle .$$

No expansion in the width of the distribution has been made. For a stopped ion both $S$ and $W$ are zero.

## Part (c)

**Question.** Suppose that essentially no ions have stopped. Find the energy variance as a function of $E_{\rm mean}$, and examine the limit of a small mean loss.

**Answer.** With $V=\langle E^2\rangle-E_{\rm mean}^2$, the product rule and part (b) give

$$\begin{aligned}
\frac{dV}{dx}&=\frac{d\langle E^2\rangle}{dx}-2E_{\rm mean}\frac{dE_{\rm mean}}{dx}\\
&=-2N\langle ES\rangle+N\langle W\rangle+2NE_{\rm mean}\langle S\rangle\\
&=-2N\left[\langle ES\rangle-\langle E\rangle\langle S\rangle\right]+N\langle W\rangle .
\end{aligned}$$

The square bracket is the covariance of energy and stopping cross-section. If faster ions lost energy faster, it would be positive and would draw the distribution together. Here all ions are moving and share the same $S$, so the covariance is zero.

Because $W=S\gamma E/3$ is linear in $E$, its average is $\langle W\rangle=S\gamma E_{\rm mean}/3$, whatever the shape of the distribution. Therefore

$$\frac{dV}{dx}=\frac{NS\gamma}{3}E_{\rm mean},\qquad \frac{dE_{\rm mean}}{dx}=-NS .$$

Dividing the first equation by the second removes the path length:

$$\frac{dV}{dE_{\rm mean}}=-\frac{\gamma}{3}E_{\rm mean}.$$

The beam is monoenergetic at the start, so $V=0$ at $E_{\rm mean}=E_0$. Integration gives

$$V=\int_{E_{\rm mean}}^{E_0}\frac{\gamma}{3}E'\,dE'=\frac{\gamma}{6}\left(E_0^2-E_{\rm mean}^2\right)
=\frac{T_{\max}}{E}\,\frac{E_0^2-E_{\rm mean}^2}{6}.$$

The ratio $T_{\max}/E=\gamma$ is the same at every energy. The constants $C$ and $N$ have cancelled. They determine how long a path produces a given mean loss, but not the variance that accompanies it.

Let $\Delta=E_0-E_{\rm mean}$ be the mean loss. Since $E_0^2-E_{\rm mean}^2=\Delta(2E_0-\Delta)$,

$$V=\frac{\gamma}{6}\Delta(2E_0-\Delta)\simeq\frac{\gamma E_0\Delta}{3}\qquad(\Delta\ll E_0).$$

With $\Delta=NSx$, the limit is $NW(E_0)x$, the variance of a sum of independent losses at the starting energy. The exact ratio

$$\frac{V}{\Delta^2}=\frac{\gamma(2E_0-\Delta)}{6\Delta}$$

grows without bound as $\Delta\to0$. After a short path the standard deviation therefore exceeds the mean loss: most of the variance comes from a few ions that have suffered a violent collision.

## Part (d)

**Question.** Show that the result of part (c) must fail late in the slowing down. Then find how small the stopped fraction $P$ must be for the result to hold.

**Answer.** Use $u=NSx$, where $S=2C\gamma^{1/2}$ is the value for a moving ion. This measures path length in units of energy. Only the fraction $1-P$ still loses energy, so

$$\frac{dE_{\rm mean}}{du}=-(1-P).$$

Integrating from the start gives

$$\int_0^u(1-P)\,du'=E_0-E_{\rm mean}\le E_0 .$$

The integrand is the probability that an ion is still moving, and its integral to infinite $u$ is the mean total range in units of $u$. This range is finite, so $P\to1$: every ion eventually stops, apart from a set of probability zero.

For the second moment, a moving ion contributes $-2E+\gamma E/3$ per unit $u$. A stopped ion contributes zero, which is also the value of this expression at $E=0$. The average over all ions is thus

$$\frac{d\langle E^2\rangle}{du}=-\left(2-\frac{\gamma}{3}\right)E_{\rm mean},$$

with or without stopped ions. Since $\langle E^2\rangle$ cannot become negative, $\int E_{\rm mean}\,du$ is finite. As $E_{\rm mean}$ never rises, it must tend to zero.

Every energy lies between 0 and $E_0$, so $\langle E^2\rangle\le E_0E_{\rm mean}$, and the true variance also tends to zero. The formula would instead leave $\gamma E_0^2/6$. It must therefore fail.

To find the error, divide the second-moment equation by the mean-energy equation:

$$\frac{d\langle E^2\rangle}{dE_{\rm mean}}=\left(2-\frac{\gamma}{3}\right)\frac{E_{\rm mean}}{1-P}.$$

Regard $P$ as a function of the mean energy reached along the path. Writing $1/(1-P)=1+P/(1-P)$ and integrating from $E_{\rm mean}$ to $E_0$ gives

$$\langle E^2\rangle=E_0^2-\left(1-\frac{\gamma}{6}\right)(E_0^2-E_{\rm mean}^2)-D,$$

$$D=\left(2-\frac{\gamma}{3}\right)\int_{E_{\rm mean}}^{E_0}\frac{P(E')}{1-P(E')}E'\,dE'.$$

Subtracting $E_{\rm mean}^2$ yields

$$V=\frac{\gamma}{6}(E_0^2-E_{\rm mean}^2)-D .$$

As $D\ge0$, the formula can only overestimate the variance in this model. The stopped fraction never decreases along the path, so inside the integral $P(E')$ is at most its final value $P$. Taking $P/(1-P)$ outside gives

$$0\le D\le\left(1-\frac{\gamma}{6}\right)(E_0^2-E_{\rm mean}^2)\frac{P}{1-P}.$$

Relative to the formula, the error is at most

$$\left(\frac{6}{\gamma}-1\right)\frac{P}{1-P}.$$

A sufficient condition is $P\ll\gamma/6$. This is stricter than $P\ll1$, particularly for very unequal masses, because the variance itself is then small.

The following values come from a Monte Carlo simulation of 60,000 ions with $\gamma=0.793$. Losses below $4\times10^{-4}$ of the current energy were replaced by a steady drag with the same mean, and ions below $2\times10^{-4}E_0$ were counted as stopped. Variances are in units of $E_0^2$, and the formula uses the simulated mean energy.

| $u/E_0$ | $E_{\rm mean}/E_0$ | $P$ | $V$ simulated | $V$ formula |
|---|---|---|---|---|
| 0.2 | 0.799 | 0.0035 | 0.0479 | 0.0479 |
| 0.4 | 0.604 | 0.047 | 0.0801 | 0.0841 |
| 0.6 | 0.423 | 0.160 | 0.0879 | 0.1086 |
| 1.0 | 0.158 | 0.529 | 0.0491 | 0.1289 |

At $u=0.4E_0$ the formula is about 5% above the simulated variance. At $u=E_0$ it is 2.6 times too large. The simulated variance rises and then falls as ions collect at zero energy, whereas the formula continues to rise.

A smaller $\gamma$ delays the onset of the failure in these runs, although by $u=E_0$ the formula is again about 2.6 times too large. With $\gamma=0.3$ and the same $u=0.4E_0$, the stopped fraction is only 0.0005. The simulated variance is then $0.0322E_0^2$ and the formula gives $0.0320E_0^2$. The true variance cannot exceed the formula, so this small excess is sampling scatter.

## Part (e)

**Question.** Arsenic ions of 100 keV enter an amorphous silicon layer with $N=50\ \text{nm}^{-3}$, a rough value. Take $M_1=74.92$ u, $M_2=28.09$ u, $Z_1=33$ and $Z_2=14$. For $m=1/2$ the screened-collision description reads

$$d\sigma=\pi a^2\lambda\frac{dq}{q^2},\qquad q=\varepsilon\sqrt{\frac{T}{T_{\max}}},\qquad \varepsilon=\frac{E}{E_L},$$

$$E_L=\frac{Z_1Z_2e^2(M_1+M_2)}{M_2a},\qquad a=\frac{0.8853\,a_B}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}},$$

where $a_B$ is the Bohr radius, $e^2$ stands for the squared elementary charge over $4\pi\epsilon_0$, and $\lambda=0.327$ is the customary constant. Find the path length at which the mean energy is 80 keV, and the standard deviation there.

**Answer.** The mass factor is

$$\gamma=\frac{4(74.92)(28.09)}{(74.92+28.09)^2}=0.793 .$$

A single collision at the starting energy can therefore remove up to 79.3 keV.

From $T=\gamma E q^2/\varepsilon^2$, the stopping cross-section is

$$S=\pi a^2\lambda\frac{\gamma E}{\varepsilon^2}\int_0^\varepsilon dq=\pi a^2\lambda\gamma\frac{E}{\varepsilon}=\pi a^2\lambda\gamma E_L ,$$

which is independent of energy, as part (a) requires. The data give $a=0.01168$ nm and $\varepsilon=0.479$ at 100 keV, so $E_L=100/0.479\simeq209$ keV. Thus

$$NS=50\,\pi(0.01168)^2(0.327)(0.793)(209)\simeq1.16\ \text{keV/nm},$$

$$x=\frac{100-80}{1.16}\simeq17.2\ \text{nm}.$$

The variance and standard deviation are

$$V=\frac{0.7933}{6}(100^2-80^2)=476\ \text{keV}^2,\qquad \sqrt V=21.8\ \text{keV}.$$

The standard deviation exceeds the mean loss of 20 keV. Since no ion can have more than 100 keV, the upper end of the distribution lies only $20/21.8=0.92$ standard deviations above the mean. A symmetric Gaussian of this width would be a poor picture of the energies.

This case corresponds to $u=0.2E_0$ in the table. There $P=0.0035$, well below $\gamma/6=0.132$. The bound in part (d) limits the error from stopped ions to about 2.3% of the formula.

## Part (f)

**Question.** For this arsenic beam in a film 17.2 nm thick, how do the neglected effects change the variance, and which of them most disturbs its relation to the mean energy?

**Answer.** The model omits three effects that can be estimated separately. Deflection makes the path longer than the depth. A Thomas–Fermi cross-section replaces the constant $\lambda$ by

$$f(q)=1.309\,q^{1/3}\left[1+(2.618\,q^{4/3})^{2/3}\right]^{-3/2}.$$

Electronic stopping is represented by the Lindhard–Scharff expression

$$S_e=8\pi e^2a_B\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\frac{v}{v_0},$$

with $v$ the ion speed and $v_0$ the atomic unit of speed. It is treated as a smooth drag.

A second Monte Carlo simulation followed 100,000 ions per case through the film, at fixed thickness and starting energy. Losses below $10^{-4}$ of the current energy were treated as a drag without deflection. Ions that did not emerge were counted with zero energy. The last column divides each variance by the formula at that run's own mean energy.

| Effects included | Mean (keV) | S.d. (keV) | Ratio |
|---|---|---|---|
| none | 80.0 | 21.7 | 0.99 |
| deflection | 79.6 | 22.3 | 1.03 |
| Thomas–Fermi | 75.3 | 23.6 | 0.97 |
| electronic | 75.5 | 21.2 | 0.79 |
| all three | 70.0 | 23.7 | 0.84 |

The variance itself and its ratio to the formula behave differently, because the mean energy also shifts. Relative to the first row, deflection raises the variance by about 6%, the Thomas–Fermi cross-section raises it by about 18%, and electronic stopping lowers it by about 5%. All three together raise it by about 19%. Sampling noise makes each of these changes uncertain by one or two percentage points.

The ratio tests the relation between variance and mean energy, and electronic stopping changes this ratio most. At 100 keV electronic stopping amounts to $NS_e=0.285$ keV/nm. It lowers the mean energy but, as a smooth drag, creates no spread. For a small loss, the variance at given mean loss is therefore multiplied by about

$$\frac{S}{S+S_e}=\frac{1.161}{1.161+0.285}=0.80 .$$

Moreover, $S_e\propto\sqrt E$ makes faster ions lose more energy. The covariance in part (c) is then positive and narrows the distribution further. Both effects have the sign needed to explain the simulated ratio of 0.79.

The Thomas–Fermi cross-section raises the nuclear stopping at 100 keV by 24% relative to the model, but numerical integration gives a $W/S$ only 2% below $T_{\max}/3$. For a small loss the variance per unit mean loss is $W/S$, so the mean energy changes more noticeably than the variance ratio. The size of this shift depends strongly on the cross-section chosen. Classical scattering in the ZBL universal or the Kr–C potential gives a nuclear stopping at 100 keV only 4–5% above the model and a $W/S$ about 3% below $T_{\max}/3$. Without deflection and electronic stopping, the mean behind the film is then about 79 keV and the variance rises by only about 1%.

The small rise with deflection should be read with care. The fraction of ions that do not emerge increases from 0.33% to 0.70%. Compared with leaving them out, counting the additional 0.37% at zero energy contributes roughly $0.0037(79.6)^2\simeq23\ \text{keV}^2$, about 5% of the variance, so the ratio depends on how such ions are counted: among emerging ions only, deflection raises the variance by about 1%. These ions are not the source of the rise itself. They have only about 5 keV left after a path of 17.2 nm even without deflection, so setting them to zero adds only about $3\ \text{keV}^2$ relative to the first row.

In these simulations the assumption of purely nuclear loss is thus the one that most damages the relation between variance and mean energy. At fixed film thickness, the constant $\lambda$ causes the larger change in the variance itself only when the Thomas–Fermi cross-section is the reference. Against the ZBL or Kr–C potential it changes the variance by about 1%, less than electronic stopping or deflection does. The last row of the table also rests on the Thomas–Fermi choice. With all three effects included, the formula evaluated at the resulting 70 keV mean gives a standard deviation of 26.0 keV, against 23.7 keV in the simulation. The latter is still a model value, not a measurement. In crystalline silicon, channelling would also violate the assumption of a random medium, and these numbers do not estimate its effect.
